**Heavy-fermion propagator and the static Coulomb limit**

For a heavy Dirac particle of mass M, charge Q and velocity v, direct plus crossed absorption of two photons gives 2πδ(v·k), where k is the momentum of one photon; the particle then acts as a static source with potential Q/|**k**|². The program asserts that the error of the leading propagator falls as 1/M, and as 1/M² once the first correction is included. It also asserts the spin projection P₊γ^μP₊ = v^μP₊, with P₊ = (1 + v̸)/2, and the delta-function limit on a test function that is not even. One- and two-photon exchange with a light fermion of mass m are computed at finite M with full Dirac spinors, and their deviation from the static-source value is asserted to fall as 1/M. The two-photon comparison is made at two fixed spatial loop momenta, one on each side of the light intermediate mass shell. For a point Dirac proton, with all spins up along z, the direct and crossed shares are 0.8133 and 0.1862 at the first point, and 1.6442 and −0.6425 at the second, relative to the static value. The Fourier integral of the potential is asserted to reproduce the Coulomb form, which gives an electron–proton potential energy of −27.211 eV at one Bohr radius.

## Check in Python

```python
"""
Result under test: for a heavy Dirac particle of mass M and velocity v,
  i(pslash+kslash+M)/((p+k)^2-M^2+i eps) -> i P/(v.k+i eps), P=(1+vslash)/2,
and the direct plus crossed two-photon attachments act as 2 pi delta(v.k),
so that the heavy particle becomes a static source A0(k) = Q/|k|^2.
Symbols: l, l' light momenta before and after; q = l-l' total transfer;
k first photon emitted by the light line; r = l-k intermediate light momentum;
E light energy at r. Units: light mass m = 1, hbar = c = 1, unit charges.
Metric (+,-,-,-), Feynman gauge, spinors normalized to ubar u = 2 * mass.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Dirac matrices
I2, Z2 = np.eye(2), np.zeros((2, 2))
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
G = np.array([np.block([[I2, Z2], [Z2, -I2]]).astype(complex)]
             + [np.block([[Z2, s], [-s, Z2]]) for s in PAULI])
METRIC = np.array([1.0, -1.0, -1.0, -1.0])
ONE = np.eye(4)


def slash(a):
    return np.einsum('m,mij->ij', METRIC * np.asarray(a), G)


def dot(a, b):
    return float(np.sum(METRIC * a * b))


def spinor(energy, momentum, mass):
    chi = np.array([1, 0, 0, 0], complex)
    p = np.concatenate(([energy], momentum))
    return (slash(p) + mass * ONE) @ chi / np.sqrt(energy + mass)


def bar(u):
    return u.conj() @ G[0]


# ---------- expansion of the propagator, for a moving heavy particle
v_space = np.array([0.5, 0.0, 0.3])
v = np.concatenate(([np.sqrt(1 + v_space @ v_space)], v_space))
k_test = np.array([0.7, 0.2, -0.4, 0.5])
P = (ONE + slash(v)) / 2
vk, k2 = dot(v, k_test), dot(k_test, k_test)
print("Propagator expansion: v.k = %.4f m, k^2 = %.4f m^2" % (vk, k2))
lead_err, next_err = [], []
for M in (1e3, 1e4):
    p = M * v
    full = (slash(p + k_test) + M * ONE) / (2 * M * vk + k2)
    direct_den = dot(p + k_test, p + k_test) - M**2
    assert abs(direct_den / (2 * M * vk + k2) - 1) < 1e-6
    lead = P / vk
    corr = slash(k_test) / (2 * M * vk) - P * k2 / (2 * M * vk**2)
    lead_err.append(np.linalg.norm(full - lead) / np.linalg.norm(lead))
    next_err.append(np.linalg.norm(full - lead - corr) / np.linalg.norm(lead))
    print("  M/m = %.0e: relative error leading %.3e, with 1/M term %.3e"
          % (M, lead_err[-1], next_err[-1]))
assert abs(lead_err[0] / lead_err[1] - 10) < 0.2
assert abs(next_err[0] / next_err[1] - 100) < 2
for mu in range(4):
    assert np.allclose(P @ G[mu] @ P, v[mu] * P, atol=1e-12)

# ---------- delta function from the sum of the two heavy propagators


def trial(w):
    return np.exp(-(w - 0.5)**2)


t_grid = np.linspace(-25, 25, 10001)
dt = t_grid[1] - t_grid[0]
norm = 2 * np.pi * trial(0.0)
pv = quad(lambda w: (trial(w) - trial(-w)) / w, 0, 12, limit=200)[0]
print("Test function exp(-(w-0.5)^2); integrals divided by 2 pi f(0):")
delta_err = []
for eps in (1e-1, 1e-2, 1e-3, 1e-4):
    w = eps * np.sinh(t_grid)
    weight = trial(w) * eps * np.cosh(t_grid) * dt
    first = np.sum(weight * 1j / (w + 1j * eps)) / norm
    second = np.sum(weight * 1j / (-w + 1j * eps)) / norm
    delta_err.append(abs(first + second - 1))
    print("  eps = %.0e: direct %.5f%+.5fi, crossed %.5f%+.5fi, sum %.5f"
          % (eps, first.real, first.imag, second.real, second.imag,
             (first + second).real))
assert delta_err[-1] < 1e-3
assert abs(delta_err[-2] / delta_err[-1] - 10) < 0.2
assert abs(first - (np.pi * trial(0.0) + 1j * pv) / norm) < 1e-3
print("  principal-value part of direct term: %.5f" % (pv / norm))

# ---------- one- and two-photon exchange at finite heavy mass
l_vec = np.array([0.0, 0.0, 1.0])
out_dir = np.array([1.0, 0.0, 0.0])
l0 = np.sqrt(1 + l_vec @ l_vec)
u_in = spinor(l0, l_vec, 1.0)


def kinetic(M, a):
    """Kinetic energy of the heavy particle with momentum vector a."""
    return a @ a / (np.sqrt(M**2 + a @ a) + M)


def final_state(M):
    """Light final momentum and energy from energy conservation."""
    def balance(x):
        return l0 - np.sqrt(1 + x**2) - kinetic(M, l_vec - x * out_dir)
    x = brentq(balance, 0.1, 1.1, xtol=1e-15, rtol=1e-14)
    return x * out_dir, np.sqrt(1 + x**2)


def feynman_integral(f, left, right):
    """Integral dk0/(2 pi) on the Feynman contour.
    left: poles just above the real axis; right: poles just below it.
    The contour is turned upright; a 'left' pole stranded on the
    right of the upright line is restored by a small circle."""
    edge = min(right)
    stranded = [a for a in left if a >= edge]
    inner = max(a for a in left if a < edge)
    centre, scale = (inner + edge) / 2, (edge - inner) / 2
    z = centre + 1j * scale * np.sinh(t_grid)
    total = np.sum(f(z) * 1j * scale * np.cosh(t_grid)) * dt
    theta = 2 * np.pi * np.arange(400) / 400
    for a in stranded:
        radius = min(abs(a - b) for b in left + right if b != a) / 2
        ring = radius * np.exp(1j * theta)
        total += np.sum(f(a + ring) * 1j * ring) * 2 * np.pi / 400
    return total / (2 * np.pi)


def tensor(left_spinor, middle, right_spinor):
    return np.einsum('i,aij,jk,bkl,l->ab', left_spinor, G, middle, G,
                     right_spinor)


def two_photon(M, r_vec):
    """Direct and crossed terms at fixed spatial momentum, over 2M."""
    lp_vec, lp0 = final_state(M)
    k_vec, q_vec, q0 = l_vec - r_vec, l_vec - lp_vec, l0 - lp0
    h_vec = q_vec - k_vec
    kk, hh = np.linalg.norm(k_vec), np.linalg.norm(h_vec)
    E = np.sqrt(1 + r_vec @ r_vec)
    ub_light = bar(spinor(lp0, lp_vec, 1.0))
    ub_heavy = bar(spinor(M + q0, q_vec, M))
    u_heavy = spinor(M, np.zeros(3), M)
    lower = np.outer(METRIC, METRIC)
    L0 = lower * tensor(ub_light, slash([l0, *r_vec]) + ONE, u_in)
    L1 = lower * tensor(ub_light, G[0], u_in)
    D0 = tensor(ub_heavy, slash([M, *k_vec]) + M * ONE, u_heavy)
    X0 = tensor(ub_heavy, slash([M + q0, *h_vec]) + M * ONE, u_heavy).T
    H1 = tensor(ub_heavy, G[0], u_heavy)
    X1 = H1.T

    def common(z):
        return ((z**2 - kk**2) * ((q0 - z)**2 - hh**2)
                * ((l0 - z)**2 - E**2))

    def direct(z):
        num = (np.sum(L0 * D0) + z * (np.sum(L0 * H1) - np.sum(L1 * D0))
               - z**2 * np.sum(L1 * H1))
        return num / (common(z) * (2 * M * z + z**2 - kk**2))

    def crossed(z):
        w = q0 - z
        num = (np.sum(L0 * X0) - z * (np.sum(L0 * X1) + np.sum(L1 * X0))
               + z**2 * np.sum(L1 * X1))
        return num / (common(z) * (2 * M * w + w**2 - hh**2))

    Tk, Th = kinetic(M, k_vec), kinetic(M, h_vec)
    left = [-kk, q0 - hh, l0 - E]
    right = [kk, q0 + hh, l0 + E]
    # product of all factors i and -i from vertices and propagators is +1
    d = feynman_integral(direct, left + [-2 * M - Tk], right + [Tk])
    x = feynman_integral(crossed, left + [q0 - Th],
                         right + [q0 + 2 * M + Th])
    return d / (2 * M), x / (2 * M)


def static_second_order(r_vec):
    """Second-order term of the light fermion in A0(k) = 1/|k|^2."""
    lp_vec = np.linalg.norm(l_vec) * out_dir
    k_vec, h_vec = l_vec - r_vec, r_vec - lp_vec
    ub = bar(spinor(l0, lp_vec, 1.0))
    propagator = 1j * (slash([l0, *r_vec]) + ONE) / (l0**2 - 1 - r_vec @ r_vec)
    potentials = 1 / ((k_vec @ k_vec) * (h_vec @ h_vec))
    return (-1j)**2 * (ub @ G[0] @ propagator @ G[0] @ u_in) * potentials


def one_photon_ratio(M):
    lp_vec, lp0 = final_state(M)
    q_vec, q0 = l_vec - lp_vec, l0 - lp0
    light = np.einsum('i,aij,j->a', bar(spinor(lp0, lp_vec, 1.0)), G, u_in)
    heavy = np.einsum('i,aij,j->a', bar(spinor(M + q0, q_vec, M)), G,
                      spinor(M, np.zeros(3), M))
    amp = (-1j)**3 * np.sum(METRIC * light * heavy) / (q0**2 - q_vec @ q_vec)
    s_vec = np.linalg.norm(l_vec) * out_dir
    qs = l_vec - s_vec
    static = -1j * (bar(spinor(l0, s_vec, 1.0)) @ G[0] @ u_in) / (qs @ qs)
    return amp / (2 * M) / static


m_MeV = const.m_e * const.c**2 / const.e / 1e6
proton = const.m_p / const.m_e
print("Electron: momentum %.4f MeV/c, total energy l0 = %.5f m, angle 90 deg"
      % (m_MeV * np.linalg.norm(l_vec), l0))
print("Proton-electron mass ratio: %.3f" % proton)
masses = (1e2, proton, 1e4, 1e5)
print("One-photon amplitude / static-source value:")
one_dev = []
for M in masses:
    ratio = one_photon_ratio(M)
    one_dev.append(abs(ratio - 1) * M)
    print("  M/m = %.2f: %.7f" % (M, ratio.real))
    assert abs(ratio.imag) < 1e-10
assert one_dev[-1] / masses[-1] < 1e-3
assert abs(one_dev[-2] / one_dev[-1] - 1) < 0.02

cases = (("A (E > l0)", np.array([0.9, 0.0, 1.2])),
         ("B (E < l0)", np.array([0.3, 0.0, 0.4])))
for name, r_vec in cases:
    E = np.sqrt(1 + r_vec @ r_vec)
    k_vec = l_vec - r_vec
    static = static_second_order(r_vec)
    print("Two-photon case %s: r = (%.1f, %.1f, %.1f) m" % (name, *r_vec))
    print("  |k| = %.5f m, E = %.5f m, l0-E = %.5f m"
          % (np.linalg.norm(k_vec), E, l0 - E))
    print("  proton recoil energy at k: %.3e m" % kinetic(proton, k_vec))
    print("  static value / i = %.6f m^-4 (unit charges)" % (static / 1j).real)
    scaled = []
    for M in masses:
        d, x = (a / static for a in two_photon(M, r_vec))
        total = d + x
        scaled.append((total - 1).real * M)
        print("  M/m = %.2f: direct %.6f, crossed %.6f, sum %.6f"
              % (M, d.real, x.real, total.real))
        assert abs(total.imag) < 1e-8
    print("  (sum-1)*M/m at largest M: %.4f" % scaled[-1])
    assert abs(scaled[-1]) / masses[-1] < 1e-3
    assert abs(scaled[-2] / scaled[-1] - 1) < 0.02
    assert abs(d - 1) > 0.01 and abs(x) > 0.01

# ---------- Coulomb potential in position space, electron and proton
# x = |k| r; the angular integral leaves (2/pi) * integral of sin(x)/x
near = quad(lambda x: np.sinc(x / np.pi), 0, 1)[0]
far = quad(lambda x: 1 / x, 1, np.inf, weight='sin', wvar=1.0)[0]
radial = 2 / np.pi * (near + far)
bohr = const.physical_constants['Bohr radius'][0]
hartree = const.physical_constants['Hartree energy in eV'][0]
energy = -const.alpha * const.hbar * const.c / bohr / const.e * radial
assert abs(radial - 1) < 1e-7
assert abs(energy / -hartree - 1) < 1e-7
print("Fourier integral 4 pi r A0(r)/Q: %.8f" % radial)
print("Bohr radius: %.6e m (metre)" % bohr)
print("Electron potential energy at one Bohr radius: %.5f eV" % energy)
print("PASS")
```

It prints:

```
Propagator expansion: v.k = 0.5603 m, k^2 = 0.0400 m^2
  M/m = 1e+03: relative error leading 5.690e-04, with 1/M term 2.031e-08
  M/m = 1e+04: relative error leading 5.690e-05, with 1/M term 2.031e-10
Test function exp(-(w-0.5)^2); integrals divided by 2 pi f(0):
  eps = 1e-01: direct 0.46070+0.26225i, crossed 0.46070-0.26225i, sum 0.92140
  eps = 1e-02: direct 0.49586+0.30253i, crossed 0.49586-0.30253i, sum 0.99171
  eps = 1e-03: direct 0.49958+0.30698i, crossed 0.49958-0.30698i, sum 0.99917
  eps = 1e-04: direct 0.49996+0.30743i, crossed 0.49996-0.30743i, sum 0.99992
  principal-value part of direct term: 0.30748
Electron: momentum 0.5110 MeV/c, total energy l0 = 1.41421 m, angle 90 deg
Proton-electron mass ratio: 1836.153
One-photon amplitude / static-source value:
  M/m = 100.00: 1.0099979
  M/m = 1836.15: 1.0005446
  M/m = 10000.00: 1.0001000
  M/m = 100000.00: 1.0000100
Two-photon case A (E > l0): r = (0.9, 0.0, 1.2) m
  |k| = 0.92195 m, E = 1.80278 m, l0-E = -0.38856 m
  proton recoil energy at k: 2.315e-04 m
  static value / i = 5.146241 m^-4 (unit charges)
  M/m = 100.00: direct 0.806337, crossed 0.183552, sum 0.989889
  M/m = 1836.15: direct 0.813283, crossed 0.186171, sum 0.999454
  M/m = 10000.00: direct 0.813608, crossed 0.186292, sum 0.999900
  M/m = 100000.00: direct 0.813673, crossed 0.186317, sum 0.999990
  (sum-1)*M/m at largest M: -1.0025
Two-photon case B (E < l0): r = (0.3, 0.0, 0.4) m
  |k| = 0.67082 m, E = 1.11803 m, l0-E = 0.29618 m
  proton recoil energy at k: 1.225e-04 m
  static value / i = -29.759212 m^-4 (unit charges)
  M/m = 100.00: direct 1.692151, crossed -0.660915, sum 1.031235
  M/m = 1836.15: direct 1.644223, crossed -0.642548, sum 1.001675
  M/m = 10000.00: direct 1.642002, crossed -0.641694, sum 1.000307
  M/m = 100000.00: direct 1.641552, crossed -0.641522, sum 1.000031
  (sum-1)*M/m at largest M: 3.0723
Fourier integral 4 pi r A0(r)/Q: 1.00000000
Bohr radius: 5.291772e-11 m (metre)
Electron potential energy at one Bohr radius: -27.21139 eV
PASS
```
